\section*{Biaxial strain for direct-gap germanium and its parameter sensitivity}

\section*{Question}

A germanium film lies on a (001) plane. It is stretched equally along the two in-plane cubic axes $x$ and $y$, and its top surface, normal to $z$, is free. The in-plane strain is $\varepsilon$, positive in tension and measured from the relaxed lattice. Without strain, the conduction-band minimum at $\Gamma$ lies $\Delta_0=0.14$ eV above the four equivalent minima at L.

Use linear elasticity and conduction-band energies linear in strain. The hydrostatic deformation potentials $a_\Gamma$ and $a_L$ are the derivatives of the two band energies with respect to the trace of the strain tensor, $\mathrm{tr}\,\varepsilon=\varepsilon_{xx}+\varepsilon_{yy}+\varepsilon_{zz}$. Take
\[
a_\Gamma=-8.2\ \mathrm{eV},\quad a_L=-1.5\ \mathrm{eV},\quad
C_{11}=130\ \mathrm{GPa},\quad C_{12}=48\ \mathrm{GPa}.
\]
Conduction minima also lie on the $\langle100\rangle$ axes. These $\Delta$ valleys start $0.20$ eV above L and have a hydrostatic potential $a_\Delta=2.5$ eV and a uniaxial potential $\Xi_u^\Delta=9.4$ eV. All these inputs except $\Delta_0$, which is prescribed, are rounded representative values for germanium. Assume that the valence-band top stays at $\Gamma$.

\begin{enumerate}
\item[(a)] Find the strain along the normal and the trace of the strain tensor.
\item[(b)] Show that the four L valleys shift together, and find how the $\Gamma$--L separation depends on $\varepsilon$.
\item[(c)] Find the strain at which $\Gamma$ and L cross, and evaluate it.
\item[(d)] Decide whether the gap is truly direct beyond that crossing.
\item[(e)] Find the logarithmic sensitivity of the critical strain to each of its five parameters.
\item[(f)] Assume uncertainties of $0.01$ eV in $\Delta_0$, $0.5$ eV in each of $a_\Gamma$ and $a_L$, $3$ GPa in $C_{11}$ and $2$ GPa in $C_{12}$. Find the resulting uncertainty and the worst-case range. What changes if the errors of $a_\Gamma$ and $a_L$ are correlated?
\end{enumerate}

\section*{Answer to (a): the strain state}

The in-plane strains are imposed: $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon$ and $\varepsilon_{xy}=0$. The free surface carries no stress, so $\sigma_{zz}=\sigma_{xz}=\sigma_{yz}=0$. In a cubic crystal referred to its own axes, $\sigma_{xz}=2C_{44}\varepsilon_{xz}$ and $\sigma_{yz}=2C_{44}\varepsilon_{yz}$. Both shear strains therefore vanish, and $C_{44}$ plays no further part. The remaining condition is
\begin{equation}
0=\sigma_{zz}=C_{12}\varepsilon_{xx}+C_{12}\varepsilon_{yy}+C_{11}\varepsilon_{zz}
=2C_{12}\varepsilon+C_{11}\varepsilon_{zz}.
\end{equation}
With $r=C_{12}/C_{11}$ this gives
\begin{equation}
\varepsilon_{zz}=-2r\varepsilon,\qquad
\mathrm{tr}\,\varepsilon=2\varepsilon-2r\varepsilon=2(1-r)\varepsilon .
\label{trace}
\end{equation}
The minus sign says that a stretched film becomes thinner. To first order the trace is the relative change of volume, so the thinning cancels part of the dilation produced in the plane. Here $r=48/130=0.3692$ and
\[
\mathrm{tr}\,\varepsilon=2(1-0.3692)\,\varepsilon=1.2615\,\varepsilon .
\]
If $C_{12}$ were zero, there would be no thinning and the trace would be $2\varepsilon$. As $r$ approaches 1, the film deforms at nearly constant volume and the trace tends to zero.

\section*{Answer to (b): the valley energies}

The $\Gamma$ minimum is a single, non-degenerate state apart from spin. By cubic symmetry its first-order shift can depend on strain only through the trace:
\begin{equation}
\delta E_\Gamma=a_\Gamma\,\mathrm{tr}\,\varepsilon .
\end{equation}
An L valley has an axis, given by a unit vector $\mathbf n$, and its energy also responds to the strain along that axis:
\begin{equation}
\delta E_L(\mathbf n)=\Xi_d\,\mathrm{tr}\,\varepsilon+\Xi_u\,\mathbf n\cdot\varepsilon\cdot\mathbf n .
\label{Lshift}
\end{equation}
The four axes are $\mathbf n=(s_1,s_2,s_3)/\sqrt3$ with each $s_i=\pm1$, where $\mathbf n$ and $-\mathbf n$ denote the same valley. For a general symmetric strain tensor,
\begin{equation}
\mathbf n\cdot\varepsilon\cdot\mathbf n
=\frac13\left(s_1^2\varepsilon_{xx}+s_2^2\varepsilon_{yy}+s_3^2\varepsilon_{zz}\right)
+\frac23\left(s_1s_2\varepsilon_{xy}+s_1s_3\varepsilon_{xz}+s_2s_3\varepsilon_{yz}\right).
\label{projection}
\end{equation}
Since $s_i^2=1$, the first bracket is the trace. The second is zero because the film has no shear strain in these axes. Every L valley therefore shifts by
\begin{equation}
\delta E_L=\left(\Xi_d+\tfrac13\Xi_u\right)\mathrm{tr}\,\varepsilon
=a_L\,\mathrm{tr}\,\varepsilon,
\qquad a_L=\Xi_d+\tfrac13\Xi_u .
\end{equation}
The film is not under isotropic strain, but its departure from isotropy has the same projection, zero, on all four $\langle111\rangle$ axes.

This degeneracy depends on the film's orientation and loading. Suppose an in-plane shear $\varepsilon_{xy}$ is added. By (\ref{projection}), two valleys move by $+\tfrac23\Xi_u\varepsilon_{xy}$ and two by $-\tfrac23\Xi_u\varepsilon_{xy}$, so they split by $\tfrac43\Xi_u|\varepsilon_{xy}|$. With a representative $\Xi_u=15$ eV, a shear of $0.1\,\%$ gives $\tfrac43\times15\times0.001=0.020$ eV. The lower pair of L valleys then competes more strongly with $\Gamma$. A film of another orientation generally has shear components in the cubic axes, and the result below cannot be carried over to it.

The direct and indirect gaps are measured from the same valence-band top, $E_v$. Strain moves that top and splits the states near it, which changes both gaps, but their difference is
\begin{equation}
(E_\Gamma-E_v)-(E_L-E_v)=E_\Gamma-E_L .
\end{equation}
No valence-band parameter is needed to find the crossing, although such parameters would be needed for the size of the gap there. Subtracting the two conduction-band shifts gives
\begin{align}
E_\Gamma-E_L
&=\Delta_0+a_\Gamma\,\mathrm{tr}\,\varepsilon-a_L\,\mathrm{tr}\,\varepsilon\nonumber\\
&=\Delta_0-(a_L-a_\Gamma)\,\mathrm{tr}\,\varepsilon\nonumber\\
&=\Delta_0-2(1-r)(a_L-a_\Gamma)\,\varepsilon .
\label{separation}
\end{align}
Both potentials are negative, so both minima fall as the crystal expands. The separation closes because $\Gamma$ falls faster. Adding the same constant to $a_\Gamma$ and $a_L$ leaves (\ref{separation}) unchanged. The choice of a common energy reference for the two potentials is therefore immaterial, but they must share the same reference.

\section*{Answer to (c): the critical strain}

Write $D=a_L-a_\Gamma$. Setting (\ref{separation}) to zero and dividing by the coefficient of $\varepsilon$ gives
\begin{equation}
\boxed{\varepsilon^*=\frac{\Delta_0}{2(1-C_{12}/C_{11})(a_L-a_\Gamma)}} .
\label{critical}
\end{equation}
Elastic stability of a cubic crystal requires $C_{11}>C_{12}$, so a crossing under tension needs $D>0$. Under compression, $\varepsilon<0$, the separation grows instead.

The numerical value follows from $D=-1.5-(-8.2)=6.70$ eV:
\[
\varepsilon^*=\frac{0.14}{1.2615\times6.70}=1.656\,\% .
\]
The separation closes at $0.0845$ eV per percent of in-plane strain. At $1\,\%$ strain it is still $0.14-0.0845=0.0555$ eV, and the gap is indirect. At the crossing the normal strain is $-2\times0.3692\times1.656\,\%=-1.223\,\%$, and the trace is $2.090\,\%$.

The trace at the crossing can also be found without the elastic constants: it is $\Delta_0/D=0.14/6.70$. The band structure fixes the dilation that is required, and elasticity fixes how much in-plane strain is needed to produce it. If the contraction along the normal were ignored, the trace would be taken as $2\varepsilon$ and the predicted critical strain would be $0.14/(2\times6.70)=1.045\,\%$, which is too small. If instead all three axes could be stretched equally, the trace would be $3\varepsilon$ and a strain of about $0.70\,\%$ along each axis would suffice.

\section*{Answer to (d): the remaining valleys}

The crossing of $\Gamma$ and L makes the gap direct only if no third set of valleys lies below them. For a $\Delta$ valley along $\mathbf n$, separate the hydrostatic part from the rest:
\begin{equation}
\delta E_\Delta(\mathbf n)=a_\Delta\,\mathrm{tr}\,\varepsilon
+\Xi_u^\Delta\left(\mathbf n\cdot\varepsilon\cdot\mathbf n-\tfrac13\mathrm{tr}\,\varepsilon\right).
\end{equation}
For the pair along the film normal, the bracket is
\begin{equation}
\varepsilon_{zz}-\tfrac13\mathrm{tr}\,\varepsilon
=-2r\varepsilon-\tfrac23(1-r)\varepsilon
=-\tfrac23(1+2r)\varepsilon ,
\end{equation}
and for the in-plane pairs it is
\begin{equation}
\varepsilon-\tfrac13\mathrm{tr}\,\varepsilon
=\varepsilon-\tfrac23(1-r)\varepsilon
=+\tfrac13(1+2r)\varepsilon .
\end{equation}
Tension thus lowers the normal pair relative to the in-plane pairs. The normal pair is the possible competitor.

Take the energy of the unstrained L minimum as zero. At the crossing,
\begin{align*}
E_L&=-1.5\times0.02090=-0.0313\ \mathrm{eV},\\
E_\Gamma&=0.14-8.2\times0.02090=-0.031\ \mathrm{eV},\\
E_{\Delta,z}&=0.20+2.5\times0.02090
+9.4\left(-0.01223-\frac{0.02090}{3}\right)=0.072\ \mathrm{eV}.
\end{align*}
The in-plane $\Delta$ valleys are higher still, at $0.34$ eV. The lowest $\Delta$ pair lies $0.103$ eV above the crossing, so L is the valley that $\Gamma$ has to pass.

It remains to ask what happens at larger strain. Between zero strain and the crossing, $\Gamma$ falls by $0.14+0.031=0.171$ eV, while the normal $\Delta$ pair falls by $0.20-0.072=0.128$ eV. All shifts are linear in this model, so $\Gamma$ continues to fall faster than either $\Delta$ or L. The gap is therefore direct for $\varepsilon>\varepsilon^*$, as far as the linear model holds. The size of the margin depends on the representative $\Delta$-valley inputs.

\section*{Answer to (e): sensitivities}

Define $S_p=(p/\varepsilon^*)\,\partial\varepsilon^*/\partial p$. A small relative change of the parameter $p$, with the others fixed, changes $\varepsilon^*$ by $S_p$ times that relative change. The logarithm of (\ref{critical}) separates the factors:
\begin{equation}
\ln\varepsilon^*=\ln\Delta_0-\ln2-\ln(1-r)-\ln(a_L-a_\Gamma),
\end{equation}
with energies and strain expressed as pure numbers in fixed units. Differentiation with respect to $\Delta_0$ gives $1/\Delta_0$, hence
\begin{equation}
S_{\Delta_0}=1 .
\end{equation}
For the deformation potentials, $\partial D/\partial a_\Gamma=-1$ and $\partial D/\partial a_L=+1$, so
\begin{align}
S_{a_\Gamma}&=a_\Gamma\left(-\frac1D\right)(-1)=\frac{a_\Gamma}{D}
=\frac{-8.2}{6.70}=-1.224,\\
S_{a_L}&=a_L\left(-\frac1D\right)(+1)=-\frac{a_L}{D}
=\frac{1.5}{6.70}=+0.224 .
\end{align}
For the elastic constants, $\partial r/\partial C_{12}=1/C_{11}$ and $\partial r/\partial C_{11}=-r/C_{11}$. The derivative of $-\ln(1-r)$ with respect to $r$ is $1/(1-r)$. Therefore
\begin{align}
S_{C_{12}}&=\frac{C_{12}}{C_{11}}\frac1{1-r}=\frac r{1-r}=+0.585,\\
S_{C_{11}}&=C_{11}\left(-\frac r{C_{11}}\right)\frac1{1-r}=-\frac r{1-r}=-0.585 .
\end{align}

The signs have a direct reading. Making $a_\Gamma$ more negative speeds the fall of $\Gamma$ and lowers the critical strain. Making $a_L$ more negative lets L fall faster too, which raises it. A larger $C_{12}$ increases the contraction along the normal and also raises it.

Two sums check the algebra. Scaling both deformation potentials by a common factor scales $D$ by that factor, so $S_{a_\Gamma}+S_{a_L}$ must be $-1$. Scaling both elastic constants leaves $r$ unchanged, so their sensitivities must add to zero. The values satisfy both conditions.

The logarithmic sensitivities do not by themselves rank the sources of error, because the relative uncertainties of the parameters differ. In particular, $|S_{a_\Gamma}|$ is much larger than $|S_{a_L}|$ since $|a_\Gamma|$ is larger than $|a_L|$. For equal small changes in eV, the two potentials have, to first order, effects of equal size and opposite sign.

\section*{Answer to (f): uncertainty}

Treat the stated uncertainties $u_p$ as standard deviations of independent errors. They are assumptions for this exercise, not measured error bars. To first order, the change of strain caused by one standard deviation of $p$ has magnitude
\begin{equation}
u_{\varepsilon,p}=\varepsilon^*\left|S_p\frac{u_p}{p}\right| .
\end{equation}
For example, the contribution of $\Delta_0$ is $1.656\,\%\times0.01/0.14=0.118\,\%$ strain, and that of either deformation potential is $1.656\,\%\times0.5/6.70=0.124\,\%$ strain. The full budget is:

\begin{center}
\begin{tabular}{lcc}
Parameter & Change (\% strain) & Share of variance (\%)\\
$\Delta_0$ & 0.118 & 30.0\\
$a_\Gamma$ & 0.124 & 32.7\\
$a_L$ & 0.124 & 32.7\\
$C_{11}$ & 0.022 & 1.1\\
$C_{12}$ & 0.040 & 3.5
\end{tabular}
\end{center}

Variances of independent errors add, so
\begin{equation}
u_\varepsilon=\sqrt{0.118^2+0.124^2+0.124^2+0.022^2+0.040^2}\;\%
=0.216\,\%\ \text{strain}.
\end{equation}
This is $13\,\%$ of $\varepsilon^*$. A suitable statement of the result is $\varepsilon^*=(1.7\pm0.2)\,\%$, conditional on the assumed uncertainties. The two deformation potentials supply about two thirds of the variance and the elastic constants less than $5\,\%$. Under these assumptions, better elastic constants would hardly help.

\subsection*{Worst-case range}

If each parameter may lie anywhere within its stated interval, the extremes of (\ref{critical}) are at corners of the allowed region, because $\varepsilon^*$ is monotonic in each parameter. The largest value takes $\Delta_0$ and $C_{12}$ high, $C_{11}$ low, and $D$ as small as possible:
\[
\varepsilon^*_{\max}=\frac{0.15}{2(1-50/127)(-2.0+7.7)}=2.170\,\% .
\]
The smallest value reverses every choice:
\[
\varepsilon^*_{\min}=\frac{0.13}{2(1-46/133)(-1.0+8.7)}=1.290\,\% .
\]
The range, about $1.3$ to $2.2\,\%$, extends further above the central value than below it. About half of this asymmetry comes from the curvature of $1/D$: lowering $D$ alone by 1 eV raises the critical strain by $1.656\,\%\times(6.70/5.70-1)=0.29\,\%$ strain, while raising $D$ alone by 1 eV lowers it by $1.656\,\%\times(1-6.70/7.70)=0.22\,\%$ strain. Most of the rest arises because the factors multiply. Two relative increases $a$ and $b$ together give a rise of $a+b+ab$, but two equal decreases give a fall of only $a+b-ab$. At all corners, with the $\Delta$-valley inputs held fixed, the $\Delta$ valleys stay at least $0.07$ eV above the crossing.

The curvature of $1/D$ also has an effect when the errors are drawn at random from normal distributions. A sample of 3000 sets has a standard deviation of $0.223\,\%$ strain, close to the first-order $0.216\,\%$, and a mean of $1.682\,\%$, slightly above $1.656\,\%$. To see why the mean rises, let $D$ change by $\delta$, of zero mean, and expand:
\begin{equation}
\frac1{D+\delta}=\frac1D\left(1-\frac{\delta}{D}+\frac{\delta^2}{D^2}-\cdots\right).
\end{equation}
The linear term averages to zero and the quadratic term does not. With $\langle\delta^2\rangle=0.5^2+0.5^2=0.50\ \mathrm{eV}^2$, the relative increase is $0.50/6.70^2\approx1.1\,\%$, or about $0.02\,\%$ strain. This accounts for most of the observed rise; the statistical error of the sample mean is $0.223\,\%/\sqrt{3000}\approx0.004\,\%$ strain.

\subsection*{Correlated deformation potentials}

Let the errors of $a_\Gamma$ and $a_L$ have equal standard deviation $u=0.5$ eV and correlation coefficient $\rho$. The variance of their difference is
\begin{equation}
u_D^2=u^2+u^2-2\rho u^2=2u^2(1-\rho).
\end{equation}
For $\rho=1$ both potentials err by the same amount, as with an error in a common energy reference, and $u_D=0$. The other three contributions then give $\sqrt{0.118^2+0.022^2+0.040^2}\,\%\approx0.13\,\%$ strain. For $\rho=-1$, $u_D=2u=1.0$ eV, and the total rises to about $0.28\,\%$ strain. The uncertainty of the difference $a_L-a_\Gamma$ is thus more useful than separate uncertainties of the two potentials.

\subsection*{What the error estimate leaves out}

The uncertainty above concerns the parameters, not the form of the model. Terms quadratic in strain are absent from both the band energies and the elastic response. One such term can be estimated from geometry: the full relative volume change at the crossing is $(1.01656)^2(0.98777)-1\approx2.08\,\%$, against a trace of $2.09\,\%$. That difference is small, but it does not bound the nonlinear terms in the band energies. A change of temperature can alter $\Delta_0$, which must then be given its value at that temperature. Quantum confinement in a very thin film can shift $\Gamma$ and L differently. Because strain changes the band gap and with it the effective mass at $\Gamma$, the confinement shift can itself depend on strain, and a new constant in place of $\Delta_0$ may not be enough. The formula is meant for films thick enough for confinement to be negligible. Plastic relaxation reduces the elastic strain, and it is the elastic strain that enters (\ref{critical}). The numerical output lists the inputs and the main results.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS
sep = 0.14 eV, assumed uncertainty 0.01 eV
aG = -8.20 eV, assumed uncertainty 0.50 eV
aL = -1.50 eV, assumed uncertainty 0.50 eV
C11 = 130.00 GPa, assumed uncertainty 3.00 GPa
C12 = 48.00 GPa, assumed uncertainty 2.00 GPa
C44 = 67 GPa; L uniaxial potential = 15.0 eV
Delta height above L, unstrained = 0.20 eV
Delta hydrostatic potential = 2.5 eV
Delta uniaxial potential = 9.4 eV
CROSSOVER
C12/C11 = 0.3692
trace / in-plane strain = 1.2615
aL - aG = 6.70 eV
closing rate = 0.0845 eV per % strain
critical in-plane strain, numerical = 1.656 %
critical in-plane strain, formula = 1.656 %
normal strain at crossing = -1.223 %
trace at crossing = 2.090 %
Energies at crossing, zero = unstrained L:
Gamma = -0.0313 eV; L = -0.0313 eV
Delta along normal = 0.0718 eV; in plane = 0.3425 eV
Delta margin above Gamma = 0.1031 eV
Gamma - L at 1 % strain = 0.0555 eV
wrong strain if normal contraction ignored = 1.045 %
L splitting from added tensor shear 0.1 % = 0.0200 eV
SENSITIVITY (S; change in strain; share of variance)
sep: S = +1.000; 0.118 % strain; 30.0 % of variance
aG: S = -1.224; 0.124 % strain; 32.7 % of variance
aL: S = +0.224; 0.124 % strain; 32.7 % of variance
C11: S = -0.585; 0.022 % strain; 1.1 % of variance
C12: S = +0.585; 0.040 % strain; 3.5 % of variance
combined first-order uncertainty = 0.216 % strain
relative uncertainty = 13.0 %
worst-case range = 1.290 to 2.170 % strain
smallest Delta margin at corners = 0.0716 eV
random samples = 3000; mean = 1.682 % strain
sample standard deviation = 0.223 % strain
\end{verbatim}
